# A comment on the 45-degree heat-spreading rule for narrow strips

**The argument under review**

The argument concerns a long heated strip of width $w$ on a substrate of thickness $t$, a simple model of one finger of a power transistor. It lets the heated width grow at 45 degrees to the vertical on both sides and adds the resistances of the horizontal layers. It then claims that the result becomes accurate as $t/w\to\infty$: details near the strip affect only an additive constant, which a growing logarithm must eventually outweigh.

The remark about the constant is sound. The conclusion also needs the coefficient of the logarithm to be right, and the argument does not examine it. I do so here for a uniform, isotropic substrate of conductivity $\kappa$. The top is adiabatic outside the strip, the bottom is held at a fixed temperature, and the substrate width and strip length $L$ are much larger than $t$.

Let $T$ be the rise above the bottom temperature, $z$ the depth, $x$ the lateral distance from the strip's centre line, and $P'$ the power per unit length. The resistance $R'$ is the surface rise divided by $P'$. The equations contain no universal constants, so they also hold in atomic units with temperature measured as energy.

**What the rule gives**

At depth $z$ the assumed width is $w+2z$. A layer of thickness $dz$ contributes $dz/[\kappa(w+2z)]$, so

$$R'_{45}=\int_0^t\frac{dz}{\kappa(w+2z)}=\frac{1}{2\kappa}\ln\left(1+\frac{2t}{w}\right).$$

For $t\gg w$ this becomes $[\ln(t/w)+\ln 2]/(2\kappa)$. The rule's logarithmic coefficient is $1/(2\kappa)$.

**What heat conduction gives**

At distances $w\ll r\ll t$ the strip looks like a line and the bottom is remote. Heat flows radially, which is compatible with the adiabatic surface, and crosses a semicircle of length $\pi r$. Fourier's law gives

$$-\kappa\frac{dT}{dr}=\frac{P'}{\pi r},\qquad T(r_1)-T(r_2)=\frac{P'}{\pi\kappa}\ln\frac{r_2}{r_1}.$$

This suggests the coefficient $1/(\pi\kappa)$. The full slab confirms it and supplies the constant.

For a line source at $x=0$ on the surface, the solutions that are adiabatic at $z=0$, vanish at $z=t$ and decay sideways are

$$T=\sum_{n\ \rm odd}a_n\cos\frac{n\pi z}{2t}\,e^{-n\pi|x|/2t}.$$

Half the power leaves on each side, so at $x=0^+$

$$\kappa\sum_{n\ \rm odd}a_n\frac{n\pi}{2t}\cos\frac{n\pi z}{2t}=\frac{P'}{2}\delta(z),$$

where the whole weight of $\delta(z)$ is counted inside the slab. Multiply by $\cos(m\pi z/2t)$ and integrate over $0<z<t$. The cosines are orthogonal with norm $t/2$, so $\kappa a_m m\pi/4=P'/2$, or $a_m=2P'/(\pi\kappa m)$. With $p=e^{-\pi|x|/2t}$ and $2\sum_{n\ \rm odd}p^n/n=\ln[(1+p)/(1-p)]$, the surface response per unit $P'$ is

$$g(x)=\frac{1}{\pi\kappa}\ln\frac{1+p}{1-p}=\frac{1}{\pi\kappa}\ln\coth\frac{\pi|x|}{4t}.$$

For $|x|\ll t$, $\coth y\simeq1/y$ gives $g\simeq\ln(4t/\pi|x|)/(\pi\kappa)$.

Now let the strip release heat uniformly. Its mean rise requires an average over source point $x'$ and observation point $x$. The scaled distance $v=|x-x'|/w$ has probability density $2(1-v)$, and

$$-\langle\ln v\rangle=-2\int_0^1(1-v)\ln v\,dv=-2\left(-1+\frac14\right)=\frac32.$$

Therefore, for $t\gg w$,

$$R'_{\rm mean}=\frac{1}{\pi\kappa}\left[\ln\frac{t}{w}+\ln\frac4\pi+\frac32\right].$$

At the centre the source distance is uniformly distributed from 0 to $w/2$. The average of $-\ln|x'|$ is then $-\ln(w/2)+1$, so

$$R'_{\rm centre}=\frac{1}{\pi\kappa}\left[\ln\frac{8t}{\pi w}+1\right].$$

**Does the source profile matter?**

One might blame the uniform heating. For any fixed profile shape, however, the kernel separates as

$$\ln\frac{4t}{\pi|x-x'|}=\ln\frac tw+\ln\frac{4w}{\pi|x-x'|}.$$

The second term, once averaged, does not depend on $t$.

An isothermal strip illustrates this. Put $x=(w/2)\cos\theta$ and $x'=(w/2)\cos\phi$, with power distributed uniformly in $\phi$ from 0 to $\pi$. Since $|1-e^{ia}|=2|\sin(a/2)|$,

$$|\cos\theta-\cos\phi|=\tfrac12|1-e^{i(\theta+\phi)}|\,|1-e^{i(\theta-\phi)}|.$$

Averaging the logarithms of the two factors over $0<\phi<\pi$ is equivalent to integrating one of them around a full circle. That integral vanishes, because $\ln|1-e^{ia}|=-\sum_{n\ge1}\cos(na)/n$ has no constant term. Hence $\langle\ln|\cos\theta-\cos\phi|\rangle=-\ln2$ for every $\theta$. The strip is indeed isothermal, and

$$R'_{\rm iso}=\frac{1}{\pi\kappa}\left[-\ln\frac w2+\ln2+\ln\frac{4t}{\pi}\right]=\frac1{\pi\kappa}\ln\frac{16t}{\pi w}.$$

The constants added to $\ln(t/w)$ are 1.742 for the uniform-flux mean, 1.935 for its centre and 1.628 for the isothermal strip. The coefficient is the same in all three.

**The asymptotic error**

The ratio of the two coefficients is

$$\frac{1/(2\kappa)}{1/(\pi\kappa)}=\frac\pi2.$$

The difference between the rule and the true mean resistance therefore grows without limit, as $(1/2-1/\pi)\ln(t/w)/\kappa$. The ratio of the resistances themselves is, for $t\gg w$,

$$\frac{R'_{45}}{R'_{\rm mean}}\simeq\frac\pi2\,\frac{\ln(t/w)+\ln2}{\ln(t/w)+\ln(4/\pi)+3/2}.$$

It approaches $\pi/2\simeq1.571$ slowly, because the constants differ and are divided only by a logarithm. Computed from the full resistances, without the thick-slab approximation, it is 1.18 at $t/w=10$, 1.31 at 100, 1.42 at $10^4$ and still 1.49 at $10^8$. The factor $\pi/2$ is thus a statement about coefficients, not a correction by which to divide the rule's resistance at ordinary thicknesses.

**Why the rule can look successful**

The opposite limit, $t\ll w$, is instructive. The rule expands as

$$\kappa R'_{45}=\frac tw-\left(\frac tw\right)^2+\cdots.$$

The true mean is $(2/w^2)\int_0^w(w-x)g(x)\,dx$. Because $g$ decays over a distance of order $t$, the upper limit may be replaced by infinity with an exponentially small error. Integrating the mode sum term by term gives

$$\int_0^\infty g\,dx=\frac{4t}{\pi^2\kappa}\sum_{n\ \rm odd}\frac1{n^2}=\frac{t}{2\kappa},$$

$$\int_0^\infty xg\,dx=\frac{8t^2}{\pi^3\kappa}\sum_{n\ \rm odd}\frac1{n^3}=\frac{7\zeta(3)t^2}{\pi^3\kappa},$$

where the odd sums are $\pi^2/8$ and $7\zeta(3)/8$. Consequently

$$\kappa R'_{\rm mean}=\frac tw-\frac{14\zeta(3)}{\pi^3}\left(\frac tw\right)^2+\cdots.$$

Both expressions begin with the one-dimensional result $t/w$. Since $\zeta(3)<5/4$ and $\pi^3>27$, the second coefficient is smaller than 1 in magnitude, so the rule is too low for a thin slab. It is too high for a thick one, and the curves must cross. Numerically they do so at $t/w=1.385$; at $t/w=1$ the rule is 2.7% below the true mean. Agreement near this thickness is a cancellation and does not validate the limit $t/w\to\infty$.

**Where the factor comes from**

The rule makes two separate changes to the physics. First, it confines heat between adiabatic walls at $|x|=w/2+z$. These meet at a virtual apex a distance $w/2$ above the surface, with an opening angle $\pi/2$. Far from both the strip and the base, true conduction between such walls crosses arcs of length $\pi r/2$, so its coefficient is $2/(\pi\kappa)$, twice the correct one. A numerical solution in this trapezoid, using the slope between $\ln(1+2t/w)=3$ and 6, gives $0.6366/\kappa$, in agreement.

Second, the rule makes every horizontal plane an isotherm. In that same part of the wedge the isotherms are arcs. At depth $Z$ below the apex, $r$ varies from $Z$ in the middle to $\sqrt2Z$ at the wall, and the temperature difference along that plane is

$$\frac{2P'}{\pi\kappa}\ln\sqrt2=\frac{P'}{\pi\kappa}\ln2.$$

Well above the base this does not decrease with depth, so the rule does not correct itself farther down. The difference vanishes only on approaching the base, which is itself a flat isotherm; that end region changes the additive constant, not the coefficient. Flattening the isotherms changes the coefficient from $2/(\pi\kappa)$ to $1/(2\kappa)$, a factor $\pi/4$. Together the changes give $2\times\pi/4=\pi/2$.

The signs follow from a minimum principle. For an isothermal strip at unit temperature and a base at zero, the heat flow per unit length is the minimum of $\kappa\int|\nabla T|^2dx\,dz$ over temperatures that satisfy these end conditions.

- The true slab temperature, restricted to the wedge, is an admissible trial there and has no more than the slab's integral. The wedge therefore conducts no better than the slab, and walls cannot lower the resistance.
- A trial $T(z)$ with $(w+2z)\,dT/dz$ constant gives the integral $1/R'_{45}$. The wedge therefore conducts no better than the rule says, and flat isotherms cannot raise its resistance.

The rule combines errors of opposite sign, so these inequalities do not make it a bound on the slab resistance.

**Can another angle be used?**

For a spreading angle $\alpha$ from the vertical, the width is $w+2z\tan\alpha$ and

$$R'_\alpha=\frac{1}{2\kappa\tan\alpha}\ln\left(1+\frac{2t\tan\alpha}{w}\right).$$

The coefficient is correct if $2\tan\alpha=\pi$, or $\alpha=57.5^\circ$. This is not a direction in which the heat flows; it makes the rule's width equal to a semicircle's length at large depth. The added constant is then $\ln\pi$, which is smaller than the required $\ln(4/\pi)+3/2$. For a thick uniform slab, using $R'_{\rm mean}$ directly avoids this remaining error.

**A numerical case**

Take $w=500$ nm, $t=100\,000$ nm, $\kappa=400$ W/(m K) and $P'=5$ W/mm. Then $P'/\kappa=5000/400=12.5$ K and $t/w=200$. The two estimates of the rise are

$$\Delta T_{45}=\frac{12.5}{2}\ln401\ {\rm K}=37.5\ {\rm K},$$

$$\Delta T_{\rm mean}=\frac{12.5}{\pi}(\ln200+1.742)\ {\rm K}=28.0\ {\rm K}.$$

As thermal energies $k_BT$ these are 0.00323 and 0.00241 eV. The rule is 34% above the true mean of this model; the centre rise is 28.8 K.

Doubling $t$ at fixed $w$ and $P'$ removes most of the influence of the constants. The rule predicts an increase of $6.25\ln(801/401)=4.32$ K, whereas conduction gives $(12.5/\pi)\ln2=2.76$ K. Their ratio is close to $\pi/2$, although the ratio of the total rises is only 1.34.

**Relation to a real transistor**

These are rough values in the regime of a GaN transistor on SiC. The finger length, 1 mm, is long for a radio-frequency device and was chosen to favour two-dimensional flow. The ideal slab is not a complete device: the heat source lies in a GaN layer above an imperfect interface. With 1000 nm of GaN at 150 W/(m K) and a boundary resistance $R_b=10$ m² K/GW, both rough, the mean rise becomes 54.2 K. This added 26.2 K exceeds the rule's error for the bare substrate, so a measured total near 37.5 K would not vindicate the rule. Applied layer by layer to the same stack, with the width growing from 500 nm to 2500 nm at the interface, the rule gives $26.8+20.0+27.5=74.3$ K, 37% above 54.2 K.

The layered value follows from resolving the strip's heat flux into lateral waves $\cos qx$. A wave's surface temperature is its flux times an impedance $Z$. For the substrate alone, $T\propto\sinh q(t-z)$ gives $\tanh(qt)/(\kappa q)$; adding the interface gives $Z_b=\tanh(qt)/(\kappa q)+R_b$. In a top layer of thickness $d$ and conductivity $\kappa_1$, the temperature is a combination of $\cosh q(d-z)$ and $\sinh q(d-z)$. Matching temperature and flux at its lower face yields

$$Z=\frac{Z_b+\tanh(qd)/(\kappa_1q)}{1+\kappa_1qZ_b\tanh(qd)}.$$

The uniform strip supplies one factor $\sin(qw/2)/(qw/2)$ and the average over it another, so

$$R'_{\rm mean}=\frac1\pi\int_0^\infty Z(q)\left[\frac{\sin(qw/2)}{qw/2}\right]^2dq.$$

When $t$ greatly exceeds $w$, $d$, $\kappa R_b$, $\kappa d/\kappa_1$ and $\kappa_1d/\kappa$, there is a range of small $q$ with $qt\gg1$ and $Z\simeq1/(\kappa q)$. The coefficient of $\ln t$ therefore remains $1/(\pi\kappa)$. Doubling the substrate under this stack raises the temperature by 2.75 K, almost the same as without the layer.

Other departures from the ideal slab were estimated one at a time, and their sizes should not simply be added:

- Two equally heated neighbours at a pitch of 50 000 nm add 7.8 K, from $2P'g$ at that distance. In a wide array of equal fingers the planes midway between them are adiabatic by symmetry, so the isolated-strip logarithm stops at distances comparable with the pitch $s$, and below that depth the resistance grows linearly, as $t/(\kappa s)$. At this pitch a wide array has a mean rise of 42.0 K, above the rule's 37.5 K, and doubling $t$ adds 25 K. The rule is then too low, not too high.
- A die-attach resistance of 400 m² K/GW adds 4.3 K, and a vertical conductivity reduced to 320 W/(m K) adds 3.8 K.
- With $\kappa$ varying as absolute temperature to the power $-1.3$, heating of the substrate above a 300 K base adds 1.8 K. A 400 K base, with $\kappa$ held at its base value, adds 12.7 K to the original rise; it scales both estimates equally and leaves their ratio unchanged.
- A phonon mean free path $\Lambda$ of 100 nm suggests a further 1.7 to 3.3 K. With heat capacity $C$ per volume and phonon speed $v$, the conductivity is $\kappa=Cv\Lambda/3$. If no emitted phonons return, as for a source much narrower than $\Lambda$, a temperature step $\Delta T$ drives a flux $Cv\Delta T/4$. The contact resistance is then $4\Lambda/(3\kappa)$, which is multiplied by the flux $P'/w$ to give 3.3 K. For a source much wider than $\Lambda$, phonons scattered back from the substrate matter. At net flux $j$ the balance becomes $j\simeq Cv\Delta T/4+j/2$, which halves the contact resistance and the added rise. The present strip, with $w=5\Lambda$, lies between these limits. Both are rough estimates for a source directly on the substrate and a single mean free path. They scale with $\Lambda$: real SiC carries heat over a broad range of free paths, and $\Lambda=500$ nm would give 8 to 17 K.
- The finite finger length lowers the mean by 0.4 K. This correction is small because $L/t=10$; for fingers comparable with or shorter than $t$, the flow is three-dimensional and the strip formula should not be used.

**Assessment**

The claim of asymptotic accuracy should be withdrawn. The 45-degree estimate may be retained near $t/w=1.4$ for a uniform substrate with an isothermal base and an isolated, long, uniformly heated strip, where its agreement with the mean resistance has been established. The agreement is with the mean only: at that thickness the rule is 8% below the centre rise and 5% above the rise of an isothermal strip. For thicker substrates the logarithm should carry the coefficient $1/(\pi\kappa)$, provided the finger is long and its neighbours are far compared with $t$. Layers must be treated explicitly, and in an array with pitch comparable with or smaller than $t$ the dependence on $t$ is linear rather than logarithmic.

## Table of computed values

```
Rule log coefficient times kappa: 0.49999 (no unit)
Exact log coefficient times kappa: 0.31831 (no unit)
Finite-volume coefficient: 0.31854 (no unit)
Isothermal-strip FV coefficient: 0.31853 (no unit)
Coefficient ratio, rule/exact: 1.57077 (no unit)
pi/2: 1.57080 (no unit)
Constant added to ln(t/w), mean: 1.74156 (no unit)
Constant added, centre: 1.93471 (no unit)
Constant added, isothermal: 1.62786 (no unit)
45-degree-wall FE coefficient: 0.63657 (no unit)
Factor from adiabatic walls: 1.9999 (no unit)
Factor from flat isotherms: 0.7854 (no unit)
Coefficient-matching angle: 57.52 deg
Rule equals exact mean at t/w: 1.385 (no unit)
Resistance ratio at t/w=1e+00: 0.9728 (no unit)
Resistance ratio at t/w=1e+01: 1.1824 (no unit)
Resistance ratio at t/w=1e+02: 1.3126 (no unit)
Resistance ratio at t/w=1e+04: 1.4204 (no unit)
Resistance ratio at t/w=1e+08: 1.4891 (no unit)
Strip width: 500 nm
Substrate thickness: 100000 nm
Finger length: 1000000 nm
Thickness/width: 200 (no unit)
Substrate conductivity: 400 W/(m K)
Line power: 5.0 W/mm
Base temperature: 300 K
Rule temperature rise: 37.46 K
Exact mean temperature rise: 28.01 K
Exact centre temperature rise: 28.78 K
Rule/exact mean rise: 1.3374 (no unit)
Rule rise as thermal energy: 0.003228 eV
Exact mean as thermal energy: 0.002414 eV
Rule increase on doubling t: 4.324 K
Exact increase on doubling t: 2.758 K
Layered increase on doubling t: 2.750 K
GaN thickness: 1000 nm
GaN conductivity: 150 W/(m K)
GaN/SiC boundary resistance: 10 m2 K/GW
Mean rise with GaN and boundary: 54.22 K
Change from GaN and boundary: +26.20 K
Die-attach resistance: 400 m2 K/GW
Change from die attach: +4.28 K
Vertical conductivity, anisotropic: 320 W/(m K)
Change from anisotropy: +3.80 K
Conductivity temperature exponent: -1.3 (no unit)
Change from conductivity heating: +1.79 K
Hotter base temperature: 400 K
Change in rise at hotter base: +12.70 K
Change from finite finger length: -0.40 K
Neighbour pitch: 50000 nm
Change from two neighbours: +7.83 K
Phonon mean free path: 100 nm
Estimated ballistic change: +3.33 K
```
